**Acid-free thermal deprotection of a resist during a bake**

The program evaluates the rate k = (k_B T/h) exp(−G/k_B T) and the cleaved fraction f = 1 − exp(−kt), where G is the activation free energy, T the bake temperature and t the bake time. For G = 140 kJ/mol, T = 383 K and t = 60 s it prints k = 6.44 × 10⁻⁷ s⁻¹ and f = 3.86 × 10⁻⁵, about four sites per hundred thousand. It asserts that the rate formula agrees within 0.5 % with a direct count of phase-space points crossing the barrier in a two-dimensional model; the printed ratios are 0.9998 and 0.9999 for two masses. Further assertions compare the site statistics, the temperature slope, the average over a spread of barriers, and the trace-acid and product-catalysis formulas with master equations, finite differences, quadrature and numerical integration. The tunnelling factor of a parabolic barrier top, 1.875, is compared with a numerical solution for a smooth barrier, 1.862, and the recrossing factor with stochastic trajectories, both 0.920. With rough parameters, tunnelling, recrossing and barrier spread together raise the loss to about ten per hundred thousand. With an assumed acid-catalysed barrier of 1.00 eV, and if acid contacts break much faster than the site in contact cleaves, a strong-acid contact fraction of 1.2 × 10⁻⁶ causes as much loss as heat alone.

## Numerical verification

```python
"""Acid-free thermal deprotection of a resist during a bake.

Result under test: a site with activation free energy G at temperature T
cleaves at the rate k = (kT / 2 pi) exp(-G / kT) in atomic units (hbar = 1),
and the cleaved fraction after time t is f = 1 - exp(-k t).
For G = 140 kJ/mol, T = 383 K, t = 60 s, f is about 4e-5.
Symbols: kT thermal energy, G free-energy barrier, k rate, f cleaved fraction.
Energies are in eV and times in s unless a name ends in _au (atomic units);
the phase-space and barrier-scattering functions work in atomic units inside,
and the recrossing trajectories use reduced units.
The 140 kJ/mol barrier is an assumption, not a representative value for
tert-butyl esters (tert-butyl acetate is nearer 165 kJ/mol).
The other model parameters are round, rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import expm
from scipy.special import expit

hartree = const.physical_constants["Hartree energy in eV"][0]
time_au = const.physical_constants["atomic unit of time"][0]
boltzmann = const.k / const.e

# Inputs
barrier_kj = 140.0
temperature = 383.0
bake_time = 60.0
site_density = 2.0        # protected sites per nm^3
cube_edge = 20.0          # nm
top_quantum = 0.12        # hbar times barrier-top frequency, eV
friction = 0.02           # hbar times friction rate, eV
spread = 0.03             # standard deviation of barriers, eV
acid_barrier = 1.00       # site in contact with strong acid, eV
contact_fraction = 0.05   # exposed resist
product_barrier = 1.30    # catalysis by the cleaved product, eV
barrier_error = 0.05      # eV

barrier = barrier_kj * 1e3 / const.N_A / const.e
kT = boltzmann * temperature


def rate(free_energy, temp=temperature):
    """Transition-state rate in 1/s from the atomic-unit formula."""
    thermal_au = boltzmann * temp / hartree
    rate_au = thermal_au / (2 * np.pi) * np.exp(-free_energy / (boltzmann * temp))
    return rate_au / time_au


k = rate(barrier)
fraction = -np.expm1(-k * bake_time)
prefactor = rate(0.0)
assert np.isclose(prefactor, const.k * temperature / const.h, rtol=1e-8)
assert 3.5e-5 < fraction < 4.5e-5


# Rate from its definition: move equilibrium phase-space points for a short
# time and count the weight that crosses the dividing surface x = 0.
def crossing_test(mass):
    kt = kT / hartree
    height = barrier / hartree
    a, w_react, w_top = 1.5, 0.003, 0.0015

    def well(x):
        return height * (1 - (x / a) ** 2) ** 2

    def side_freq(x):
        return w_react + (w_top - w_react) * np.exp(-(x / 0.5) ** 2)

    speed = np.sqrt(kt / mass)
    dt = 20.0
    p_max = 8 * mass * speed
    # The position step must not be a simple multiple or fraction of the
    # distance travelled per momentum step, or points pile up on the surface.
    n_p, n_x = 800, 1047
    dp = 2 * p_max / n_p
    p = -p_max + dp * (np.arange(n_p) + 0.5)
    slab = 8 * speed * dt
    dx = slab / n_x
    x = -slab + dx * (np.arange(n_x) + 0.5)
    y = np.linspace(-7, 7, 61) * speed / w_top
    dy = y[1] - y[0]
    step = 1e-4
    crossed = 0.0
    for yy in y:
        def energy(q):
            return well(q) + 0.5 * mass * side_freq(q) ** 2 * yy ** 2
        force = -(energy(x + step) - energy(x - step)) / (2 * step)
        x_new = (x[:, None] + p[None, :] / mass * dt
                 + 0.5 * force[:, None] / mass * dt ** 2)
        weight = np.outer(np.exp(-energy(x) / kt), np.exp(-p ** 2 / (2 * mass * kt)))
        crossed += np.sum(weight[x_new > 0]) * dx * dp * dy
    xr = np.linspace(-3.5, 0, 1501)
    grid_y = np.linspace(-7, 7, 241) * speed / w_top
    v2 = well(xr)[:, None] + 0.5 * mass * np.outer(side_freq(xr) ** 2, grid_y ** 2)
    total = trapezoid(trapezoid(np.exp(-v2 / kt), grid_y, axis=1), xr)
    total *= np.sum(np.exp(-p ** 2 / (2 * mass * kt))) * dp
    counted = crossed / total / dt
    # Free energy of activation from partition functions
    q_top = kt / w_top
    q_react = trapezoid(np.sqrt(mass * kt / (2 * np.pi)) * kt / side_freq(xr)
                        * np.exp(-well(xr) / kt), xr)
    g_act = height - kt * np.log(q_top / q_react)
    formula = kt / (2 * np.pi) * np.exp(-g_act / kt)
    return counted / formula


mass_unit = const.atomic_mass / const.m_e
crossing_ratios = [crossing_test(m * mass_unit) for m in (12.0, 40.0)]
# Tolerance covers the finite time step and the counting grid.
assert all(abs(r - 1) < 0.005 for r in crossing_ratios), crossing_ratios

# Many independent sites: master equation for the number cleaved
n_sites, kt_test = 30, 0.05
generator = np.zeros((n_sites + 1, n_sites + 1))
for n in range(n_sites):
    generator[n, n] -= n_sites - n
    generator[n + 1, n] += n_sites - n
prob = expm(generator * kt_test)[:, 0]
assert np.isclose(prob @ np.arange(n_sites + 1), n_sites * (1 - np.exp(-kt_test)))
assert np.isclose(prob[0], np.exp(-n_sites * kt_test))
cube_sites = site_density * cube_edge ** 3
cube_cleaved = cube_sites * fraction
cube_none = np.exp(-cube_sites * k * bake_time)

# Derived times and barriers
time_one_percent = -np.log(0.99) / k
barrier_unit = kT * np.log(prefactor * bake_time)
assert np.isclose(rate(barrier_unit) * bake_time, 1.0)

# Temperature slope at constant activation enthalpy and entropy
entropy = 3e-4
enthalpy = barrier + temperature * entropy
dT = 0.01
log_rates = [np.log(rate(enthalpy - t * entropy, t))
             for t in (temperature - dT, temperature + dT)]
slope_numeric = (log_rates[1] - log_rates[0]) / (2 * dT)
assert np.isclose(slope_numeric, (1 + enthalpy / kT) / temperature, rtol=1e-5)
slope_no_entropy = (1 + barrier / kT) / temperature
factor_ten_kelvin = rate(barrier, temperature + 10) / k
factor_barrier = rate(barrier - barrier_error) / k

# Tunnelling: closed form, energy average, and a solved smooth barrier
u = top_quantum / kT
tunnel = (u / 2) / np.sin(u / 2)
w = np.linspace(-1.4, 1.2, 20001)
average = trapezoid(np.exp(-w / kT) * expit(2 * np.pi * w / top_quantum), w) / kT
assert np.isclose(average, tunnel, rtol=1e-4)


def solved_tunnelling():
    """Thermal transmission of V0 sech^2(x/a), same height and top frequency."""
    mass = const.m_p / const.m_e
    v0 = barrier / hartree
    a = np.sqrt(2 * v0 / mass) / (top_quantum / hartree)
    energy_ev = np.linspace(barrier - 0.8, barrier + 0.6, 281)
    energy = energy_ev / hartree
    x = np.linspace(-7 * a, 7 * a, 7001)
    h = x[1] - x[0]
    wave = np.sqrt(2 * mass * energy)
    v = v0 / np.cosh(x / a) ** 2

    def c(i):
        return 1 + h * h * 2 * mass * (energy - v[i]) / 12

    right = np.exp(1j * wave * x[-1])
    here = np.exp(1j * wave * x[-2])
    for i in range(len(x) - 2, 0, -1):
        left = ((12 - 10 * c(i)) * here - c(i + 1) * right) / c(i - 1)
        right, here = here, left
    incoming = np.abs(here * np.exp(-1j * wave * x[1])
                      - right * np.exp(-1j * wave * x[0]))
    incoming /= 2 * np.abs(np.sin(wave * h))
    transmission = 1 / incoming ** 2
    return trapezoid(transmission * np.exp(-(energy_ev - barrier) / kT), energy_ev) / kT


tunnel_solved = solved_tunnelling()
# The smooth barrier is wider below its top than the parabola.
assert abs(tunnel_solved / tunnel - 1) < 0.10

# Recrossing: friction formula against stochastic trajectories from the top
ratio = friction / top_quantum
recross = np.sqrt(1 + (ratio / 2) ** 2) - ratio / 2
rng = np.random.default_rng(7)
walkers, dt = 40000, 0.01
position = np.zeros(walkers)
velocity = np.sqrt(-2 * np.log(1 - rng.random(walkers)))
kick = np.sqrt(2 * ratio * dt)
for _ in range(700):
    velocity += (position - ratio * velocity) * dt + kick * rng.standard_normal(walkers)
    position += velocity * dt
recross_sim = 2 * np.mean(position > 0) - 1
# Statistical error is about 0.002, time-step error is of similar size.
assert abs(recross_sim - recross) < 0.012

# Spread of barriers: average the cleaved fraction over the distribution
spread_factor = np.exp(spread ** 2 / (2 * kT ** 2))
g = np.linspace(barrier - 9 * spread, barrier + 9 * spread, 8001)
density = np.exp(-(g - barrier) ** 2 / (2 * spread ** 2)) / (spread * np.sqrt(2 * np.pi))
mean_fraction = trapezoid(density * -np.expm1(-rate(g) * bake_time), g)
assert np.isclose(mean_fraction / fraction, spread_factor, rtol=2e-3)
combined = tunnel * recross * spread_factor

# Trace acid: site switching quickly between bare and acid contact
k_acid = rate(acid_barrier)
leave = 500.0
arrive = leave * contact_fraction / (1 - contact_fraction)
switching = np.array([[-arrive - k, leave], [arrive, -leave - k_acid]])
start = np.array([1 - contact_fraction, contact_fraction])
survival = np.sum(expm(switching * bake_time) @ start)
exposed_exponent = (k + contact_fraction * k_acid) * bake_time
assert np.isclose(-np.log(survival), exposed_exponent, rtol=5e-3)
exposed_fraction = 1 - np.exp(-exposed_exponent)
contact_equal = k / k_acid

# Catalysis by the cleaved product
k_self = rate(product_barrier)


def self_formula(ks):
    return k / ks * np.expm1(ks * bake_time)


for ks in (k_self, 1 / bake_time):
    sol = solve_ivp(lambda t, f: (1 - f) * (k + ks * f), (0, bake_time), [0.0],
                    rtol=1e-9, atol=1e-15)
    assert np.isclose(sol.y[0, -1], self_formula(ks), rtol=5e-4)
self_factor = self_formula(k_self) / fraction
self_factor_unit = self_formula(1 / bake_time) / fraction

print(f"Barrier input: {barrier_kj:.0f} kJ/mol = {barrier:.4f} eV")
print(f"Bake temperature: {temperature:.0f} K; bake time: {bake_time:.0f} s")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Barrier / kT: {barrier / kT:.3f}")
print(f"Prefactor kT/h: {prefactor:.4e} 1/s")
print(f"Boltzmann factor: {np.exp(-barrier / kT):.4e}")
print(f"Thermal rate k: {k:.4e} 1/s")
print(f"Product k t: {k * bake_time:.4e}")
print(f"Cleaved fraction f: {fraction:.4e}")
print(f"Cleaved per 100000 sites: {fraction * 1e5:.2f}")
print(f"Relative error of f = k t: {k * bake_time / fraction - 1:.2e}")
print(f"Time to cleave 1 percent: {time_one_percent:.3e} s")
print(f"Barrier for k t = 1 in this bake: {barrier_unit:.3f} eV")
print(f"Crossing count / formula, mass 12 u: {crossing_ratios[0]:.4f}")
print(f"Crossing count / formula, mass 40 u: {crossing_ratios[1]:.4f}")
print(f"Site density: {site_density:.1f} per nm^3; cube edge: {cube_edge:.0f} nm")
print(f"Sites in cube: {cube_sites:.0f}")
print(f"Expected cleaved sites in cube: {cube_cleaved:.3f}")
print(f"Chance of no cleaved site in cube: {cube_none:.3f}")
print(f"Rate factor for barrier lower by {barrier_error:.2f} eV: {factor_barrier:.2f}")
print(f"d ln k/dT, zero activation entropy: {slope_no_entropy:.4f} 1/K")
print(f"Rate factor for +10 K, zero activation entropy: {factor_ten_kelvin:.2f}")
print(f"Barrier-top quantum: {top_quantum:.2f} eV; u = {u:.3f}")
print(f"Tunnelling factor, parabolic top: {tunnel:.3f}")
print(f"Tunnelling factor, solved smooth barrier: {tunnel_solved:.3f}")
print(f"Friction (times hbar): {friction:.2f} eV")
print(f"Recrossing factor, formula: {recross:.3f}")
print(f"Recrossing factor, trajectories: {recross_sim:.3f}")
print(f"Barrier spread: {spread:.2f} eV; rate factor: {spread_factor:.3f}")
print(f"Product of these three factors: {combined:.2f}")
print(f"Cleaved per 100000 with the three factors: {combined * fraction * 1e5:.1f}")
print(f"Acid-catalysed barrier: {acid_barrier:.2f} eV; rate: {k_acid:.3f} 1/s")
print(f"Acid contact fraction, exposed resist: {contact_fraction:.2f}")
print(f"Cleaved fraction, exposed resist: {exposed_fraction:.3f}")
print(f"Exposed / acid-free cleaved fraction: {exposed_fraction / fraction:.2e}")
print(f"Contact fraction where acid equals heat: {contact_equal:.2e}")
print(f"Product-catalysed barrier: {product_barrier:.2f} eV; rate: {k_self:.2e} 1/s")
print(f"Factor on f from product catalysis: {self_factor:.5f}")
print(f"Same factor if product rate times t = 1: {self_factor_unit:.3f}")
print("checks complete")
```

Output:

```
Barrier input: 140 kJ/mol = 1.4510 eV
Bake temperature: 383 K; bake time: 60 s
Thermal energy kT: 0.03300 eV
Barrier / kT: 43.964
Prefactor kT/h: 7.9804e+12 1/s
Boltzmann factor: 8.0681e-20
Thermal rate k: 6.4387e-07 1/s
Product k t: 3.8632e-05
Cleaved fraction f: 3.8631e-05
Cleaved per 100000 sites: 3.86
Relative error of f = k t: 1.93e-05
Time to cleave 1 percent: 1.561e+04 s
Barrier for k t = 1 in this bake: 1.116 eV
Crossing count / formula, mass 12 u: 0.9998
Crossing count / formula, mass 40 u: 0.9999
Site density: 2.0 per nm^3; cube edge: 20 nm
Sites in cube: 16000
Expected cleaved sites in cube: 0.618
Chance of no cleaved site in cube: 0.539
Rate factor for barrier lower by 0.05 eV: 4.55
d ln k/dT, zero activation entropy: 0.1174 1/K
Rate factor for +10 K, zero activation entropy: 3.14
Barrier-top quantum: 0.12 eV; u = 3.636
Tunnelling factor, parabolic top: 1.875
Tunnelling factor, solved smooth barrier: 1.862
Friction (times hbar): 0.02 eV
Recrossing factor, formula: 0.920
Recrossing factor, trajectories: 0.920
Barrier spread: 0.03 eV; rate factor: 1.512
Product of these three factors: 2.61
Cleaved per 100000 with the three factors: 10.1
Acid-catalysed barrier: 1.00 eV; rate: 0.554 1/s
Acid contact fraction, exposed resist: 0.05
Cleaved fraction, exposed resist: 0.810
Exposed / acid-free cleaved fraction: 2.10e+04
Contact fraction where acid equals heat: 1.16e-06
Product-catalysed barrier: 1.30 eV; rate: 6.25e-05 1/s
Factor on f from product catalysis: 1.00190
Same factor if product rate times t = 1: 1.718
checks complete
```
